# Comment on reading a relaxation time from the electric-modulus peak: verification in Python

```python
# Result under test: for a Debye dielectric
#     k(w) = k_inf + (k_static - k_inf)/(1 + i w tau),   time factor exp(+i w t),
# the electric modulus M = 1/k is again a Debye function, but with the time
#     tau_M = tau * k_inf / k_static,
# so the peak of M'' = Im M does not give tau directly.
# Symbols: k_inf, k_static = relative permittivity above and below the relaxation;
# tau = relaxation time at fixed field; w = angular frequency; sigma = dc conductivity.
# Example: moisture-loaded porous organosilicate film, rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

k_inf, k_static, tau = 2.6, 4.0, 1.0e-6
delta_k = k_static - k_inf
T_room, T_use = 298.15, 378.15            # K
thickness, side = 200e-9, 100e-6          # m, square electrode
ratio = k_inf / k_static
tau_M = tau * ratio
M_inf, M_s = 1 / k_inf, 1 / k_static


def permittivity(w, ks=k_static, t=tau):
    """Fourier integral of the exponential response function, by quadrature."""
    opts = dict(wvar=w * t, epsabs=1e-12, epsrel=1e-11, limit=200)
    c = quad(lambda u: np.exp(-u), 0, 40, weight='cos', **opts)[0]
    s = quad(lambda u: np.exp(-u), 0, 40, weight='sin', **opts)[0]
    return k_inf + (ks - k_inf) * (c - 1j * s)


def peak(f, w_low, w_high):
    """Angular frequency at which f has its maximum."""
    r = minimize_scalar(lambda y: -f(np.exp(y)), method='bounded',
                        bounds=(np.log(w_low), np.log(w_high)),
                        options=dict(xatol=1e-9))
    return np.exp(r.x)


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b, rel)


def loss(w):
    return -permittivity(w).imag


def modulus_loss(w):
    return (1 / permittivity(w)).imag


def tan_delta(w):
    k = permittivity(w)
    return -k.imag / k.real


lo, hi = 0.1 / tau, 15 / tau

# Modulus from quadrature against its derived Debye form
for x in (0.05, 0.4, 1.0, 2.5, 12.0):
    w = x / tau
    derived = M_inf + (M_s - M_inf) / (1 + 1j * w * tau_M)
    assert abs(1 / permittivity(w) - derived) < 1e-9

# Peak positions, heights and widths
w_k, w_M, w_t = (peak(f, lo, hi) for f in (loss, modulus_loss, tan_delta))
close(w_k, 1 / tau, 1e-5)
close(w_M, 1 / tau_M, 1e-5)
close(w_t, np.sqrt(k_static / k_inf) / tau, 1e-5)
height_M = modulus_loss(w_M)
close(height_M, (M_inf - M_s) / 2, 1e-8)


def width_decades(f, w0):
    half = f(w0) / 2
    g = lambda y: f(w0 * 10**y) - half
    return brentq(g, 0, 1.5) - brentq(g, -1.5, 0)


width_k, width_M = width_decades(loss, w_k), width_decades(modulus_loss, w_M)
width_debye = np.log10((2 + np.sqrt(3)) / (2 - np.sqrt(3)))
close(width_k, width_debye, 1e-5)
close(width_M, width_debye, 1e-5)


# Step responses from the polarization law, time in units of tau
def step_response(fixed_charge):
    def field(P):
        return (k_inf - P) / k_inf if fixed_charge else 1.0 + 0 * P
    sol = solve_ivp(lambda t, P: delta_k * field(P) - P, (0, 30), [0.0],
                    method='DOP853', rtol=1e-10, atol=1e-12, dense_output=True)

    def signal(t):
        P = sol.sol(t)[0]
        return field(P) if fixed_charge else k_inf + P
    first, last = signal(0.0), signal(30.0)
    t_e = brentq(lambda t: (signal(t) - last) / (first - last) - np.exp(-1),
                 0.01, 10)
    return t_e * tau, last / first


t_field, rise_D = step_response(False)
t_charge, fall_V = step_response(True)
close(t_field, tau, 1e-5)
close(t_charge, tau_M, 1e-5)
close(fall_V, ratio, 1e-7)
close(rise_D, k_static / k_inf, 1e-7)

# Recovery of tau from modulus data alone
plateau_low = (1 / permittivity(1e-3 / tau)).real
plateau_high = (1 / permittivity(300 / tau)).real
tau_recovered = plateau_high / plateau_low / w_M
close(tau_recovered, tau, 1e-4)

# Cole-Cole broadening
a = 0.7


def cole_cole(w):
    return k_inf + delta_k / (1 + (1j * w * tau)**a)


close(peak(lambda w: -cole_cole(w).imag, lo, hi), 1 / tau, 1e-5)
ratio_cc = 1 / (tau * peak(lambda w: (1 / cole_cole(w)).imag, lo, hi))
close(ratio_cc, ratio**(1 / a), 1e-5)

# Leakage: separate modulus peak, and small shift of the dipolar rate
sigma = 1e-11                              # S/m
g = sigma / const.epsilon_0


def leaky_modulus_loss(w):
    return (1 / (permittivity(w) + g / (1j * w))).imag


w_c = peak(leaky_modulus_loss, 0.05 * g / k_static, 20 * g / k_static)
height_c = leaky_modulus_loss(w_c)
close(w_c, g / k_static, 1e-5)
close(height_c, M_s / 2, 1e-5)
gt = 1e-3                                  # stronger leakage, to resolve the shift
rates = -np.linalg.eigvals(np.array([[-gt / k_inf, gt / k_inf],
                                     [delta_k / k_inf, -delta_k / k_inf - 1]]))
close(max(rates.real) * ratio - 1, gt * delta_k / k_static**2, 1e-3)
shift_leak = g * tau * delta_k / k_static**2

# Parallel stray capacitance and lossless series layer
stray = 0.2                                # in units of empty-cell capacitance
ratio_stray = 1 / (tau * peak(
    lambda w: (1 / (permittivity(w) + stray)).imag, lo, hi))
close(ratio_stray, (k_inf + stray) / (k_static + stray), 1e-5)
cap, k_cap = 10e-9, 5.0
part = thickness / (thickness + cap)


def stack_modulus(w):
    return part / permittivity(w) + (1 - part) / k_cap


close(peak(lambda w: stack_modulus(w).imag, lo, hi), 1 / tau_M, 1e-5)
tau_stack = 1 / peak(lambda w: -(1 / stack_modulus(w)).imag, lo, hi)
top = part * M_inf + (1 - part) / k_cap
bottom = part * M_s + (1 - part) / k_cap
close(tau_stack, tau_M * top / bottom, 1e-5)

# Series resistance
R = 50.0
C0 = const.epsilon_0 * side**2 / thickness
w_R = peak(lambda w: modulus_loss(w) + w * R * C0, lo, hi)
shift_R = w_R / w_M - 1
close(shift_R, w_M * R * C0 / height_M, 0.02)

# Temperature: activated tau, relaxation strength proportional to 1/T
E_act = 0.5                                # eV
kB_eV = const.k / const.e


def tau_at(T):
    return tau * np.exp(E_act / kB_eV * (1 / T - 1 / T_room))


def modulus_time(T):
    ks, t = k_inf + delta_k * T_room / T, tau_at(T)
    return 1 / peak(lambda w: (1 / permittivity(w, ks, t)).imag, 0.1 / t, 15 / t)


T1, T2 = T_room - 5, T_room + 5
E_M = kB_eV * np.log(modulus_time(T1) / modulus_time(T2)) / (1 / T1 - 1 / T2)
assert abs(E_M - E_act + kB_eV * T_room * delta_k / k_static) < 2e-5
tau_hot, tau_M_hot = tau_at(T_use), modulus_time(T_use)
ks_hot = k_inf + delta_k * T_room / T_use
close(tau_M_hot, tau_hot * k_inf / ks_hot, 1e-5)

# Dipole saturation and field strength
V_test, dipole_D, breakdown = 0.1, 1.9, 5.0   # V, debye, MV/cm (rough)
E_test = V_test / thickness
x_dip = dipole_D * 1e-21 / const.c * E_test / (const.k * T_room)
x = 0.2                                    # stronger field, to resolve saturation
num = quad(lambda c: c * np.exp(x * c), -1, 1)[0]
den = quad(lambda c: np.exp(x * c), -1, 1)[0]
assert abs(3 * num / den / x - (1 - x**2 / 15)) < x**4 / 100
saturation = x_dip**2 / 15

us, khz = 1e6, 1 / (2 * np.pi * 1e3)
print(f"k_inf = {k_inf:.1f}, k_static = {k_static:.1f}")
print(f"tau (input) = {tau*us:.3f} us at {T_room:.2f} K")
print(f"k_inf/k_static = {ratio:.4f}, inverse = {1/ratio:.4f}")
print(f"M_s = {M_s:.4f}, M_inf = {M_inf:.4f}")
print(f"k'' peak: {w_k*khz:.1f} kHz, 1/w = {us/w_k:.4f} us")
print(f"k'' peak height = {loss(w_k):.4f}")
print(f"tan delta peak: {w_t*khz:.1f} kHz, 1/w = {us/w_t:.4f} us")
print(f"tan delta peak height = {tan_delta(w_t):.4f}")
print(f"M'' peak: {w_M*khz:.1f} kHz, 1/w = {us/w_M:.4f} us")
print(f"M'' peak height = {height_M:.5f}")
print(f"Error if 1/w of M'' peak is taken as tau = {100*(1/(w_M*tau)-1):.1f} %")
print(f"Full width at half height: k'' {width_k:.4f}, M'' {width_M:.4f} decades")
print(f"1/e time of D at fixed field = {t_field*us:.4f} us")
print(f"1/e time of E at fixed charge = {t_charge*us:.4f} us")
print(f"D final/initial at fixed field = {rise_D:.4f}")
print(f"Voltage final/initial at fixed charge = {fall_V:.4f}")
print(f"tau recovered from modulus data = {tau_recovered*us:.4f} us")
print(f"Cole-Cole exponent = {a:.1f}: tau_M/tau = {ratio_cc:.4f}")
print(f"Leakage conductivity = {sigma/100:.1e} S/cm")
print(f"Leakage M'' peak: {w_c/(2*np.pi):.4f} Hz, height {height_c:.4f}")
print(f"Relative shift of dipolar rate by leakage = {shift_leak:.1e}")
print(f"Stray/empty-cell capacitance = {stray:.1f}: ratio = {ratio_stray:.4f}")
print(f"Film thickness = {thickness*1e9:.0f} nm, electrode side = {side*1e6:.0f} um")
print(f"Cap layer: {cap*1e9:.0f} nm, k = {k_cap:.1f}")
print(f"Time from k'' peak of film plus cap = {tau_stack*us:.4f} us")
print(f"Empty-cell capacitance = {C0*1e12:.4f} pF")
print(f"Series resistance = {R:.0f} ohm")
print(f"Relative M'' peak shift by resistance = {shift_R:.1e}")
print(f"Activation energy of tau = {E_act:.3f} eV")
print(f"Activation energy read from M'' = {E_M:.4f} eV")
print(f"Temperature of use = {T_use:.2f} K, k_static there = {ks_hot:.3f}")
print(f"tau there = {tau_hot*1e9:.2f} ns, tau_M = {tau_M_hot*1e9:.2f} ns")
print(f"tau_M/tau there = {tau_M_hot/tau_hot:.4f}")
print(f"Test voltage = {V_test:.1f} V, field = {E_test*1e-8:.4f} MV/cm")
print(f"Rough breakdown field = {breakdown:.0f} MV/cm")
print(f"Test field/breakdown field = {E_test*1e-8/breakdown:.1e}")
print(f"Dipole moment (rough) = {dipole_D:.1f} D")
print(f"Dipole energy/thermal energy = {x_dip:.1e}")
print(f"Relative loss of polarization by saturation = {saturation:.1e}")
print("PASS")
```

Printed output:

```
k_inf = 2.6, k_static = 4.0
tau (input) = 1.000 us at 298.15 K
k_inf/k_static = 0.6500, inverse = 1.5385
M_s = 0.2500, M_inf = 0.3846
k'' peak: 159.2 kHz, 1/w = 1.0000 us
k'' peak height = 0.7000
tan delta peak: 197.4 kHz, 1/w = 0.8062 us
tan delta peak height = 0.2171
M'' peak: 244.9 kHz, 1/w = 0.6500 us
M'' peak height = 0.06731
Error if 1/w of M'' peak is taken as tau = -35.0 %
Full width at half height: k'' 1.1439, M'' 1.1439 decades
1/e time of D at fixed field = 1.0000 us
1/e time of E at fixed charge = 0.6500 us
D final/initial at fixed field = 1.5385
Voltage final/initial at fixed charge = 0.6500
tau recovered from modulus data = 1.0000 us
Cole-Cole exponent = 0.7: tau_M/tau = 0.5404
Leakage conductivity = 1.0e-13 S/cm
Leakage M'' peak: 0.0449 Hz, height 0.1250
Relative shift of dipolar rate by leakage = 9.9e-08
Stray/empty-cell capacitance = 0.2: ratio = 0.6667
Film thickness = 200 nm, electrode side = 100 um
Cap layer: 10 nm, k = 5.0
Time from k'' peak of film plus cap = 0.9865 us
Empty-cell capacitance = 0.4427 pF
Series resistance = 50 ohm
Relative M'' peak shift by resistance = 5.1e-04
Activation energy of tau = 0.500 eV
Activation energy read from M'' = 0.4910 eV
Temperature of use = 378.15 K, k_static there = 3.704
tau there = 16.29 ns, tau_M = 11.44 ns
tau_M/tau there = 0.7020
Test voltage = 0.1 V, field = 0.0050 MV/cm
Rough breakdown field = 5 MV/cm
Test field/breakdown field = 1.0e-03
Dipole moment (rough) = 1.9 D
Dipole energy/thermal energy = 7.7e-04
Relative loss of polarization by saturation = 4.0e-08
PASS
```
